**Stability strip of SrTiO$_3$ and its (001) termination line**

With $s=\Delta\mu_{\rm Sr}+\Delta\mu_{\rm O}$, SrTiO$_3$ avoids both oxides for $H_{\rm STO}-H_{\rm TiO_2}\le s\le H_{\rm SrO}$, where each $H$ is a formation energy from the elements. The SrO and TiO$_2$ faces have equal surface energy at $s^*=\varphi_{\rm SrO}-\varphi_{\rm TiO_2}$, where $\varphi=(E_{\rm slab}-N_{\rm Ti}H_{\rm STO})/2$ per cell and face. The program asserts that the strip edges equal the energy slopes of closed mixtures found by linear programming, and that the corners of the region follow from the full set of phase inequalities, with and without Sr$_2$TiO$_4$. It builds explicit atomic slabs of several thicknesses and asserts that their surface energies, computed from the definition with all three potentials, agree with the broken-bond formulas. It also locates the crossing by root finding at three oxygen potentials. For the model parameters, the output shows a strip from −7.4 to −6.0 eV and a dividing line at −6.5 eV. A second bond set with the same bulk energy puts the line at −5.9 eV, outside the strip, so the TiO$_2$ face is favoured over the SrO face throughout.

## Program and output

```python
"""
Stability region of SrTiO3 and the line between its (001) terminations.

Result under test, with x = dmu_Sr, y = dmu_O (from Sr metal and O2/2), s = x+y:
  bulk strip      H_STO - H_TiO2 <= s <= H_SrO, closed by O2 gas and Ti metal
  surface line    s_star = phi_SrO - phi_TiO2; SrO face favoured for s > s_star
H_*   : formation energies from the elements, eV per formula unit
phi_* : (E_slab - N_Ti*H_STO)/2, eV per 1x1 cell and face
Slab energies come from explicit atoms with Ti-O and Sr-O bond energies.
All energies are model values relative to the elements.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq, linprog

H_SRO, H_TIO2 = -6.0, -10.0
RP_GAIN = 0.2                  # Sr2TiO4 relative to SrTiO3 + SrO, eV
BONDS = (1.7, 0.6)             # Ti-O and Sr-O bond energies, eV
BONDS_OTHER = (1.9, 0.5)       # second case, line outside the strip
LATTICE = 4.0                  # lattice constant, angstrom


def crystal(first_layer, n_layers, bonds, periodic=False):
    """Atom counts (Sr, Ti, O) and energy of a stack of (001) layers.
    Coordinates are in half lattice constants; the in-plane cell is 2 x 2."""
    atoms = []
    for z in range(n_layers):
        is_sro = (z % 2 == 0) == (first_layer == "SrO")
        if is_sro:
            atoms += [("Sr", 0, 0, z), ("O", 1, 1, z)]
        else:
            atoms += [("Ti", 1, 1, z), ("O", 0, 1, z), ("O", 1, 0, z)]
    z_shifts = (-n_layers, 0, n_layers) if periodic else (0,)
    n_tio = n_sro = 0
    for metal in atoms:
        if metal[0] == "O":
            continue
        for oxygen in atoms:
            if oxygen[0] != "O":
                continue
            for i, j, k in itertools.product((-2, 0, 2), (-2, 0, 2), z_shifts):
                dist2 = ((oxygen[1] + i - metal[1])**2
                         + (oxygen[2] + j - metal[2])**2
                         + (oxygen[3] + k - metal[3])**2)
                n_tio += metal[0] == "Ti" and dist2 == 1
                n_sro += metal[0] == "Sr" and dist2 == 2
    counts = np.array([sum(a[0] == el for a in atoms)
                       for el in ("Sr", "Ti", "O")])
    return counts, -(n_tio * bonds[0] + n_sro * bonds[1]), (n_tio, n_sro)


def omega(first_layer, n_layers, bonds, h_sto, x, y):
    """Surface energy from its definition, with all three potentials."""
    counts, energy, _ = crystal(first_layer, n_layers, bonds)
    mu = np.array([x, h_sto - x - 3 * y, y])
    return (energy - counts @ mu) / 2


_, H_STO, bulk_bonds = crystal("SrO", 2, BONDS, periodic=True)
s_low, s_high = H_STO - H_TIO2, H_SRO
width = s_high - s_low
assert width > 0

# ---- bulk: closed mixtures choose their phases by minimum energy ----------
PHASES = [((1, 0, 0), 0.0), ((0, 1, 0), 0.0), ((0, 0, 1), 0.0),
          ((1, 0, 1), H_SRO), ((0, 1, 2), H_TIO2), ((1, 1, 3), H_STO)]
PHASES_RP = PHASES + [((2, 1, 4), H_STO + H_SRO - RP_GAIN)]


def mixture_energy(composition, phases):
    result = linprog([p[1] for p in phases],
                     A_eq=np.array([p[0] for p in phases]).T,
                     b_eq=composition, bounds=(0, None), method="highs")
    assert result.success
    return result.fun


def sro_slopes(phases, d=0.1):
    """Energy per SrO unit removed from, and added to, SrTiO3."""
    e0 = mixture_energy([1, 1, 3], phases)
    removed = (e0 - mixture_energy([1 - d, 1, 3 - d], phases)) / d
    added = (mixture_energy([1 + d, 1, 3 + d], phases) - e0) / d
    return removed, added


slopes = sro_slopes(PHASES)
slopes_rp = sro_slopes(PHASES_RP)
assert np.allclose(slopes, (s_low, s_high), atol=1e-6)
assert np.allclose(slopes_rp, (s_low, s_high - RP_GAIN), atol=1e-6)


# ---- bulk: corners from all raw inequalities against the closed formula ---
def raw_corners(phases):
    rows, limits = [], []
    for (n_sr, n_ti, n_o), h in phases:
        row = (n_sr - n_ti, n_o - 3 * n_ti)
        if row != (0, 0):
            rows.append(row)
            limits.append(h - n_ti * H_STO)
    rows, limits = np.array(rows, float), np.array(limits)
    found = []
    for i, j in itertools.combinations(range(len(rows)), 2):
        pair = rows[[i, j]]
        if abs(np.linalg.det(pair)) < 1e-12:
            continue
        point = np.linalg.solve(pair, limits[[i, j]])
        if np.all(rows @ point <= limits + 1e-9):
            found.append(point)
    return np.array(sorted(found, key=lambda p: p[0]))


def formula_corners(low, high):
    points = []
    for s in (low, high):
        y_bottom = (H_STO - s) / 2
        points += [(s, 0.0), (s - y_bottom, y_bottom)]
    return np.array(sorted(points))


assert H_SRO <= H_STO / 3      # Sr metal does not cut the region
corners = formula_corners(s_low, s_high)
for phase_set, top in ((PHASES, s_high), (PHASES_RP, s_high - RP_GAIN)):
    raw = raw_corners(phase_set)
    assert raw.shape == (4, 2)
    assert np.allclose(raw, formula_corners(s_low, top), atol=1e-9)


# ---- surfaces: definition against broken-bond formulas --------------------
def phi_formulas(bonds):
    return -2 * bonds[1], bonds[0] + 6 * bonds[1]


rng = np.random.default_rng(3)
for bonds in (BONDS, BONDS_OTHER):
    h_sto = crystal("SrO", 2, bonds, periodic=True)[1]
    phi_a, phi_b = phi_formulas(bonds)
    for n_layers in (5, 7, 11):
        for x, y in rng.uniform(-8, 0, (4, 2)):
            assert np.isclose(omega("SrO", n_layers, bonds, h_sto, x, y),
                              phi_a - (x + y) / 2, atol=1e-9)
            assert np.isclose(omega("TiO2", n_layers, bonds, h_sto, x, y),
                              phi_b + (x + y) / 2, atol=1e-9)
    # a stoichiometric slab has one face of each kind
    counts, energy, _ = crystal("SrO", 8, bonds)
    assert tuple(counts) == (4, 4, 12)
    assert np.isclose(energy - 4 * h_sto, phi_a + phi_b, atol=1e-9)

phi_sro, phi_tio2 = phi_formulas(BONDS)
s_star = phi_sro - phi_tio2


def face_difference(x, y, bonds=BONDS):
    return (omega("SrO", 7, bonds, H_STO, x, y)
            - omega("TiO2", 7, bonds, H_STO, x, y))


for y in (0.0, -2.0, -5.0):
    x_cross = brentq(face_difference, -12, 4, args=(y,), xtol=1e-12)
    assert np.isclose(x_cross + y, s_star, atol=1e-9)
    assert face_difference(x_cross + 0.1, y) < 0 < face_difference(
        x_cross - 0.1, y)

# ---- position of the line in the strip from the two edge energies ---------
Y_CUT = -2.0


def edge_energies(bonds):
    return [[omega(face, 7, bonds, H_STO, s - Y_CUT, Y_CUT)
             for face in ("SrO", "TiO2")] for s in (s_high, s_low)]


def line_position(bonds):
    edges = edge_energies(bonds)
    return 0.5 + (edges[1][1] - edges[0][0]) / width


t_star = line_position(BONDS)
x_cut = brentq(face_difference, -12, 4, args=(Y_CUT,), xtol=1e-12)
assert np.isclose(t_star, (s_high - x_cut - Y_CUT) / width, atol=1e-9)
edges = edge_energies(BONDS)
assert 0 < t_star < 1 and abs(edges[0][0] - edges[1][1]) < width / 2
assert s_low < s_star < s_high - RP_GAIN

# second case: same bulk energy, line outside, one face wins everywhere
h_other = crystal("SrO", 2, BONDS_OTHER, periodic=True)[1]
assert np.isclose(h_other, H_STO, atol=1e-9)
t_other = line_position(BONDS_OTHER)
edges_other = edge_energies(BONDS_OTHER)
assert t_other < 0
assert abs(edges_other[0][0] - edges_other[1][1]) > width / 2
for s in np.linspace(s_low, s_high, 15):
    assert face_difference(s - Y_CUT, Y_CUT, BONDS_OTHER) > 0
phi_other = phi_formulas(BONDS_OTHER)

# ---- worked numbers -------------------------------------------------------
hartree_ev = constants.value("Hartree energy in eV")
to_si = constants.e / (LATTICE * constants.angstrom)**2
omega_line = omega("SrO", 7, BONDS, H_STO, x_cut, Y_CUT)
y_line = (H_STO - s_star) / 2

print(f"Ti-O, Sr-O bond energies: {BONDS[0]:.1f}, {BONDS[1]:.1f} eV")
print(f"bulk Ti-O, Sr-O bonds per formula unit: {bulk_bonds}")
print(f"H_SrO, H_TiO2: {H_SRO:.1f}, {H_TIO2:.1f} eV")
print(f"H_STO: {H_STO:.1f} eV")
print(f"strip in s, lower and upper edge: {s_low:.1f}, {s_high:.1f} eV")
print(f"strip width D: {width:.1f} eV")
print(f"mixture slopes, SrO removed, added: {slopes[0]:.3f}, "
      f"{slopes[1]:.3f} eV")
print(f"H_STO/3 (Sr metal criterion): {H_STO / 3:.1f} eV")
for x, y in corners:
    print(f"corner (dmu_Sr, dmu_O): ({x:.2f}, {y:.2f}) eV")
print(f"Sr2TiO4 gain g: {RP_GAIN:.1f} eV")
print(f"upper edge with Sr2TiO4: {slopes_rp[1]:.2f} eV")
for face in ("SrO", "TiO2"):
    n, e, b = crystal(face, 7, BONDS)
    print(f"{face} slab, 7 layers: Sr, Ti, O = {n[0]}, {n[1]}, {n[2]}")
    print(f"{face} slab: Ti-O, Sr-O bonds = {b}; energy = {e:.1f} eV")
print(f"phi_SrO, phi_TiO2: {phi_sro:.2f}, {phi_tio2:.2f} eV per cell")
print(f"cleavage energy, both faces: {phi_sro + phi_tio2:.2f} eV per cell")
print(f"dividing line s_star: {s_star:.2f} eV = "
      f"{s_star / hartree_ev:.4f} hartree")
print(f"line ends (dmu_Sr, dmu_O): ({s_star:.2f}, 0.00) and "
      f"({s_star - y_line:.2f}, {y_line:.2f}) eV")
print(f"SrO edge: Omega_SrO, Omega_TiO2 = {edges[0][0]:.2f}, "
      f"{edges[0][1]:.2f} eV per cell")
print(f"TiO2 edge: Omega_SrO, Omega_TiO2 = {edges[1][0]:.2f}, "
      f"{edges[1][1]:.2f} eV per cell")
print(f"line position t_star: {t_star:.3f}")
print(f"lattice constant: {LATTICE:.1f} angstrom")
print(f"Omega on the line: {omega_line:.2f} eV per cell = "
      f"{omega_line * to_si:.2f} J/m^2")
print(f"cut at dmu_O = {Y_CUT:.1f} eV: dmu_Sr at TiO2 edge, line, SrO edge "
      f"= {s_low - Y_CUT:.2f}, {x_cut:.2f}, {s_high - Y_CUT:.2f} eV")
print(f"second case Ti-O, Sr-O bonds: {BONDS_OTHER[0]:.1f}, "
      f"{BONDS_OTHER[1]:.1f} eV")
print(f"second case phi_SrO, phi_TiO2: {phi_other[0]:.2f}, "
      f"{phi_other[1]:.2f} eV per cell")
print(f"second case s_star: {phi_other[0] - phi_other[1]:.2f} eV; "
      f"t_star: {t_other:.3f}")
print(f"second case a, b: {edges_other[0][0]:.2f}, "
      f"{edges_other[1][1]:.2f} eV per cell")
print("finished without a failed check")
```

Output:

```
Ti-O, Sr-O bond energies: 1.7, 0.6 eV
bulk Ti-O, Sr-O bonds per formula unit: (6, 12)
H_SrO, H_TiO2: -6.0, -10.0 eV
H_STO: -17.4 eV
strip in s, lower and upper edge: -7.4, -6.0 eV
strip width D: 1.4 eV
mixture slopes, SrO removed, added: -7.400, -6.000 eV
H_STO/3 (Sr metal criterion): -5.8 eV
corner (dmu_Sr, dmu_O): (-7.40, 0.00) eV
corner (dmu_Sr, dmu_O): (-6.00, 0.00) eV
corner (dmu_Sr, dmu_O): (-2.40, -5.00) eV
corner (dmu_Sr, dmu_O): (-0.30, -5.70) eV
Sr2TiO4 gain g: 0.2 eV
upper edge with Sr2TiO4: -6.20 eV
SrO slab, 7 layers: Sr, Ti, O = 4, 3, 10
SrO slab: Ti-O, Sr-O bonds = (18, 40); energy = -54.6 eV
TiO2 slab, 7 layers: Sr, Ti, O = 3, 4, 11
TiO2 slab: Ti-O, Sr-O bonds = (22, 36); energy = -59.0 eV
phi_SrO, phi_TiO2: -1.20, 5.30 eV per cell
cleavage energy, both faces: 4.10 eV per cell
dividing line s_star: -6.50 eV = -0.2389 hartree
line ends (dmu_Sr, dmu_O): (-6.50, 0.00) and (-1.05, -5.45) eV
SrO edge: Omega_SrO, Omega_TiO2 = 1.80, 2.30 eV per cell
TiO2 edge: Omega_SrO, Omega_TiO2 = 2.50, 1.60 eV per cell
line position t_star: 0.357
lattice constant: 4.0 angstrom
Omega on the line: 2.05 eV per cell = 2.05 J/m^2
cut at dmu_O = -2.0 eV: dmu_Sr at TiO2 edge, line, SrO edge = -5.40, -4.50, -4.00 eV
second case Ti-O, Sr-O bonds: 1.9, 0.5 eV
second case phi_SrO, phi_TiO2: -1.00, 4.90 eV per cell
second case s_star: -5.90 eV; t_star: -0.071
second case a, b: 2.00, 1.20 eV per cell
finished without a failed check
```
